**Lower bound on the Warren-Cowley parameter of a binary alloy**

For minority site fraction x ≤ 1/2, the parameter α = 1 − P_AB/[x(1−x)] cannot lie below −x/(1−x) in any neighbour shell where all sites have the same number of neighbours. Here P_AB is the probability that an ordered pair of sites in the shell holds A first and B second. The program asserts this bound by linear programming over pair probabilities and by listing all occupations of an eight-site diamond-structure cell. It also asserts the second-shell bound of the diamond structure, which is set by fcc tetrahedra and is stronger for x > 1/4, and counts pairs in ordered arrangements of 8000 sites. At x = 0.30 the pair bound is −0.4286, while the second shell can go no lower than −0.2698. Further assertions cover a third species, a film with free surfaces, where unequal coordination lets α fall to −0.4652, below the pair bound, and the agreement within 0.004 of a ring-free thermal formula with Monte Carlo. For an ordering energy of 20 meV at 900 K, the simulated first-shell value is −0.0540, about 13% of the pair bound.

## Numerical verification

```python
"""Lower bound on the Warren-Cowley parameter of a binary alloy.

Result under test: alpha >= -x/(1-x) for x <= 1/2, in every neighbour shell
where all sites have the same number of neighbours.
x: site fraction of minority species B; species A fills the other sites.
P_ij: probability of i on the first and j on the second site of an ordered pair.
alpha = 1 - P_AB/(x*(1-x)).
For x > 1/4 the second diamond shell has a stronger bound, set by fcc tetrahedra.
Grid coordinates are in quarters of the cubic lattice constant.
D = E_AA + E_BB - 2*E_AB is the ordering energy per B-B bond.
"""
import itertools
import math
import random
import numpy as np
from scipy import constants
from scipy.optimize import brentq, linprog

SHELL_SQUARES = {1: 3, 2: 8, 3: 11, 4: 16}
VECTORS = {
    s: [d for d in itertools.product(range(-4, 5), repeat=3)
        if sum(c * c for c in d) == square]
    for s, square in SHELL_SQUARES.items()
}


def diamond_grid(cells):
    """Coordinates and masks of the two fcc sublattices."""
    xyz = np.indices((4 * cells,) * 3)
    total = xyz.sum(axis=0)
    first = np.all(xyz % 2 == 0, axis=0) & (total % 4 == 0)
    second = np.all(xyz % 2 == 1, axis=0) & (total % 4 == 3)
    return xyz, first, second


def count_pairs(sites, a_sites, b_sites, shell):
    """Return P_AA, P_AB, P_BB and the mean coordination number."""
    total = aa = ab = bb = 0
    for d in VECTORS[shell]:
        shift = tuple(-c for c in d)
        moved_b = np.roll(b_sites, shift, axis=(0, 1, 2))
        total += np.count_nonzero(
            sites & np.roll(sites, shift, axis=(0, 1, 2)))
        aa += np.count_nonzero(
            a_sites & np.roll(a_sites, shift, axis=(0, 1, 2)))
        ab += np.count_nonzero(a_sites & moved_b)
        bb += np.count_nonzero(b_sites & moved_b)
    return aa / total, ab / total, bb / total, total / np.count_nonzero(sites)


def pair_bound(x):
    return -x / (1 - x)


def tetrahedron_bound(x):
    return (max(0.0, (4 * x - 1) / 6) - x * x) / (x * (1 - x))


# Optimise over all nonnegative pair probabilities with the right marginals.
# Variables: P_AA, P_AB, P_BA, P_BB.
for x_test in (0.05, 0.2, 0.3, 0.5):
    marginals = [[1, 1, 0, 0], [0, 0, 1, 1], [0, 1, 0, 1]]
    values = [1 - x_test, x_test, x_test]
    most = linprog([0, -1, 0, 0], A_eq=marginals, b_eq=values)
    least = linprog([0, 1, 0, 0], A_eq=marginals, b_eq=values)
    assert most.success and least.success
    q = x_test * (1 - x_test)
    assert abs(1 + most.fun / q - pair_bound(x_test)) < 1e-8
    assert abs(1 - least.fun / q - 1) < 1e-8

# Enumerate all occupations of the periodic eight-site cubic cell.
_, small_first, small_second = diamond_grid(1)
small_sites = small_first | small_second
small_index = np.flatnonzero(small_sites)
lowest = {}
for bits in itertools.product((False, True), repeat=8):
    n_b = sum(bits)
    if n_b in (0, 8):
        continue
    b_small = np.zeros(small_sites.shape, dtype=bool)
    b_small.flat[small_index] = bits
    x_test = n_b / 8
    for s in (1, 2, 3):
        p_ab = count_pairs(small_sites, small_sites & ~b_small, b_small, s)[1]
        alpha = 1 - p_ab / (x_test * (1 - x_test))
        lowest[s, n_b] = min(alpha, lowest.get((s, n_b), 2.0))
for (s, n_b), alpha in lowest.items():
    minority = min(n_b, 8 - n_b) / 8
    expected = tetrahedron_bound(minority) if s == 2 else pair_bound(minority)
    assert abs(alpha - expected) < 1e-12

# Large periodic cell for the worked example.
x = 0.30
lattice_nm = 0.55
cells = 10
rng = np.random.default_rng(12)
xyz, first, second = diamond_grid(cells)
sites = first | second
n_sites = np.count_nonzero(sites)
n_b = round(x * n_sites)
assert n_b == x * n_sites


def choose(mask, number):
    """Occupy the given number of randomly chosen sites of a mask."""
    chosen = np.zeros(mask.shape, dtype=bool)
    chosen.flat[rng.choice(np.flatnonzero(mask), number, replace=False)] = True
    return chosen


half = (xyz // 2) % 2
cubic_one = sites & np.all(half == 0, axis=0)
cubic_two = sites & (half[0] == 1) & (half[1] == 1) & (half[2] == 0)
alternating = sites & ((xyz // 4).sum(axis=0) % 2 == 0)
patterns = {
    "random": choose(sites, n_b),
    "one fcc sublattice": choose(first, n_b),
    "simple-cubic subsets": cubic_one | choose(
        cubic_two, n_b - np.count_nonzero(cubic_one)),
    "alternating cubes": choose(alternating, n_b),
}
alphas = {}
pairs = {}
q = x * (1 - x)
for name, b_sites in patterns.items():
    assert np.count_nonzero(b_sites) == n_b
    for s in SHELL_SQUARES:
        p_aa, p_ab, p_bb, z = count_pairs(sites, sites & ~b_sites, b_sites, s)
        alpha = 1 - p_ab / q
        assert abs(p_bb - (x * x + q * alpha)) < 1e-12
        assert abs(p_aa - ((1 - x) ** 2 + q * alpha)) < 1e-12
        assert pair_bound(x) - 1e-12 <= alpha <= 1 + 1e-12
        if s == 2:
            assert alpha >= tetrahedron_bound(x) - 1e-12
        alphas[name, s] = alpha
        pairs[name, s] = (p_aa, p_ab, p_bb, z)
for name, s in (("one fcc sublattice", 1), ("one fcc sublattice", 3),
                ("alternating cubes", 4)):
    assert abs(alphas[name, s] - pair_bound(x)) < 1e-12
assert abs(alphas["simple-cubic subsets", 2] - tetrahedron_bound(x)) < 1e-12

# Third species: dopants replace A on the sublattice that holds B.
n_dopant = 16
b_doped = patterns["one fcc sublattice"]
dopants = choose(first & ~b_doped, n_dopant)
a_doped = sites & ~b_doped & ~dopants
x_a = np.count_nonzero(a_doped) / n_sites
p_ab_doped = count_pairs(sites, a_doped, b_doped, 1)[1]
alpha_doped = 1 - p_ab_doped / (x_a * x)
assert abs(alpha_doped - (1 - 1 / x_a)) < 1e-12
volume_cm3 = (cells * lattice_nm * 1e-7) ** 3
dopant_density = n_dopant / volume_cm3

# Free surfaces: empty layers stop pairs from crossing the film boundary.
film_b = choose(first & (xyz[2] > 0), n_b)
padding = ((0, 0), (0, 0), (0, 4))
film_sites = np.pad(sites, padding)
film_b = np.pad(film_b, padding)
film_aa, film_ab, film_bb, film_z = count_pairs(
    film_sites, film_sites & ~film_b, film_b, 1)
y = film_ab + film_bb
layers = 4 * cells
assert film_bb == 0
assert abs(y - 4 * x / (4 - 4 / layers)) < 1e-12
alpha_film = 1 - film_ab / q
alpha_film_corrected = 1 - film_ab / (y * (1 - y))
assert alpha_film < pair_bound(x)
assert abs(alpha_film_corrected - pair_bound(y)) < 1e-12

# Composition error.
composition_error = 0.01
composition_shift = pair_bound(x + composition_error) - pair_bound(x)

# Thermal order at fixed composition, from exchanges of A and B atoms.
temperature = 900.0
ordering_mev = 20.0
kt_mev = constants.k * temperature / constants.e * 1000
mc_cells = 5
mc_xyz, mc_first, mc_second = diamond_grid(mc_cells)
points = [tuple(int(c) for c in p)
          for p in np.argwhere(mc_first | mc_second)]
lookup = {p: i for i, p in enumerate(points)}
neighbours = []
for p in points:
    near = []
    for d in VECTORS[1]:
        target = tuple((p[k] + d[k]) % (4 * mc_cells) for k in range(3))
        if target in lookup:
            near.append(lookup[target])
    assert len(near) == 4
    neighbours.append(tuple(near))
mc_n = len(points)
mc_nb = round(x * mc_n)
random.seed(7)
order = list(range(mc_n))
random.shuffle(order)
b_list, a_list = order[:mc_nb], order[mc_nb:]
occupied = [0] * mc_n
for i in b_list:
    occupied[i] = 1
bb_bonds = sum(occupied[i] * occupied[j]
               for i in range(mc_n) for j in neighbours[i]) // 2
weights = {d: math.exp(-ordering_mev * d / kt_mev) for d in range(-4, 5)}
samples = []
for sweep in range(2200):
    for _ in range(mc_nb):
        ib = int(random.random() * mc_nb)
        ia = int(random.random() * (mc_n - mc_nb))
        b, a = b_list[ib], a_list[ia]
        a0, a1, a2, a3 = neighbours[a]
        b0, b1, b2, b3 = neighbours[b]
        change = (occupied[a0] + occupied[a1] + occupied[a2] + occupied[a3]
                  - (b in neighbours[a])
                  - occupied[b0] - occupied[b1] - occupied[b2] - occupied[b3])
        if change <= 0 or random.random() < weights[change]:
            occupied[b], occupied[a] = 0, 1
            b_list[ib], a_list[ia] = a, b
            bb_bonds += change
    if sweep >= 200:
        ab_bonds = 4 * mc_nb - 2 * bb_bonds
        samples.append(1 - ab_bonds / (4 * mc_n) / q)
recount = sum(occupied[i] * occupied[j]
              for i in range(mc_n) for j in neighbours[i]) // 2
assert recount == bb_bonds
blocks = np.array(samples).reshape(20, 100).mean(axis=1)
alpha_mc = blocks.mean()
error_mc = blocks.std(ddof=1) / math.sqrt(len(blocks))


def ring_free_condition(alpha):
    p_aa = (1 - x) ** 2 + q * alpha
    p_bb = x * x + q * alpha
    p_ab = q * (1 - alpha)
    return p_aa * p_bb - math.exp(-ordering_mev / kt_mev) * p_ab ** 2


alpha_ring_free = brentq(ring_free_condition, pair_bound(x), 0)
# Allows for sampling noise and the order 1/N shift of a finite cell.
assert abs(alpha_mc - alpha_ring_free) < 0.004
assert pair_bound(x) < alpha_mc < 0

print(f"B fraction x: {x:.2f} (dimensionless)")
print(f"Cubic lattice constant: {lattice_nm:.2f} nm")
print(f"Sites in periodic cell: {n_sites}; B atoms: {n_b}")
print(f"Pair lower bound on alpha: {pair_bound(x):.4f} (dimensionless)")
print(f"Weaker bound from P_AA: {-(1 - x) / x:.4f} (dimensionless)")
print(f"Shell-2 tetrahedron bound: {tetrahedron_bound(x):.4f} (dimensionless)")
for s, square in SHELL_SQUARES.items():
    distance = lattice_nm * math.sqrt(square) / 4
    z = pairs["random", s][3]
    print(f"Shell {s}: distance {distance:.4f} nm; neighbours {z:.0f}")
print("Counted alpha in shells 1, 2, 3, 4 (dimensionless):")
for name in patterns:
    row = ", ".join(f"{alphas[name, s]:.4f}" for s in SHELL_SQUARES)
    print(f"  {name}: {row}")
for name, s in (("one fcc sublattice", 1), ("simple-cubic subsets", 2)):
    p_aa, p_ab, p_bb, z = pairs[name, s]
    print(f"{name}, shell {s}: P_AA {p_aa:.4f}, P_AB {p_ab:.4f}, "
          f"P_BB {p_bb:.4f}")
    print(f"  mean B neighbours of a B atom: {z * p_bb / x:.4f}")
print("Eight-site enumeration, lowest alpha in shells 1, 2, 3:")
for count in range(1, 5):
    row = ", ".join(f"{lowest[s, count]:.4f}" for s in (1, 2, 3))
    print(f"  x = {count / 8:.3f}: {row}")
print(f"Composition error: {composition_error:.2f} (dimensionless)")
print(f"Bound shift from composition error: {composition_shift:.4f}")
print(f"Dopant density: {dopant_density:.3e} cm^-3")
print(f"Dopant site fraction: {n_dopant / n_sites:.4f}")
print(f"Bound with dopant: {alpha_doped:.4f}")
print(f"Bound shift from dopant: {alpha_doped - pair_bound(x):.4f}")
print(f"Film thickness: {cells * lattice_nm:.2f} nm; layers: {layers}")
print(f"Film mean first-shell neighbours: {film_z:.4f}")
print(f"Film bond-end B fraction y: {y:.4f}")
print(f"Film alpha normalised with x: {alpha_film:.4f}")
print(f"Film alpha shift from ideal bound: {alpha_film - pair_bound(x):.4f}")
print(f"Film alpha normalised with y: {alpha_film_corrected:.4f}")
print(f"Temperature: {temperature:.0f} K; kT: {kt_mev:.2f} meV")
print(f"Ordering energy D: {ordering_mev:.1f} meV")
print(f"Monte Carlo sites: {mc_n}; samples: {len(samples)}")
print(f"Monte Carlo shell-1 alpha: {alpha_mc:.4f}")
print(f"Monte Carlo statistical error: {error_mc:.4f}")
print(f"Ring-free shell-1 alpha: {alpha_ring_free:.4f}")
print(f"Thermal alpha / pair bound: {alpha_mc / pair_bound(x):.3f}")
print("checks complete")
```

Printed output:

```
B fraction x: 0.30 (dimensionless)
Cubic lattice constant: 0.55 nm
Sites in periodic cell: 8000; B atoms: 2400
Pair lower bound on alpha: -0.4286 (dimensionless)
Weaker bound from P_AA: -2.3333 (dimensionless)
Shell-2 tetrahedron bound: -0.2698 (dimensionless)
Shell 1: distance 0.2382 nm; neighbours 4
Shell 2: distance 0.3889 nm; neighbours 12
Shell 3: distance 0.4560 nm; neighbours 12
Shell 4: distance 0.5500 nm; neighbours 6
Counted alpha in shells 1, 2, 3, 4 (dimensionless):
  random: -0.0042, 0.0034, 0.0088, -0.0087
  one fcc sublattice: -0.4286, 0.4329, -0.4286, 0.4325
  simple-cubic subsets: -0.0006, -0.2698, 0.0005, 0.8089
  alternating cubes: 0.1077, -0.0001, -0.1062, -0.4286
one fcc sublattice, shell 1: P_AA 0.4000, P_AB 0.3000, P_BB 0.0000
  mean B neighbours of a B atom: 0.0000
simple-cubic subsets, shell 2: P_AA 0.4333, P_AB 0.2667, P_BB 0.0333
  mean B neighbours of a B atom: 1.3333
Eight-site enumeration, lowest alpha in shells 1, 2, 3:
  x = 0.125: -0.1429, -0.1429, -0.1429
  x = 0.250: -0.3333, -0.3333, -0.3333
  x = 0.375: -0.6000, -0.2444, -0.6000
  x = 0.500: -1.0000, -0.3333, -1.0000
Composition error: 0.01 (dimensionless)
Bound shift from composition error: -0.0207
Dopant density: 9.617e+19 cm^-3
Dopant site fraction: 0.0020
Bound with dopant: -0.4327
Bound shift from dopant: -0.0041
Film thickness: 5.50 nm; layers: 40
Film mean first-shell neighbours: 3.9000
Film bond-end B fraction y: 0.3077
Film alpha normalised with x: -0.4652
Film alpha shift from ideal bound: -0.0366
Film alpha normalised with y: -0.4444
Temperature: 900 K; kT: 77.56 meV
Ordering energy D: 20.0 meV
Monte Carlo sites: 1000; samples: 2000
Monte Carlo shell-1 alpha: -0.0540
Monte Carlo statistical error: 0.0005
Ring-free shell-1 alpha: -0.0529
Thermal alpha / pair bound: 0.126
checks complete
```
